# Surface Spectral Functions by Decimation: Doubling the Slab at Each Step: verification in Python

```python
"""Surface spectral function of a semi-infinite layered crystal by decimation.

Result under test: after i steps the decimated surface Green function is that
of a free slab with exactly N = 2**i layers; its error against the half crystal
falls as exp(-2 N kappa), with kappa set by the broadening inside a bulk band.

h: Hermitian block of one layer; t: coupling from layer n to layer n+1
z = E + i eta: complex energy; eta: broadening (half width), eta > 0
eps_s, eps: renormalized surface and bulk blocks; alpha, beta: couplings
Model: orbitals A, B in each layer, A-B hopping u inside a layer, hopping w
from B of one layer to A of the next, on-site energy e0. Energies are in eV.
"""
import numpy as np

inv = np.linalg.inv


def dagger(x):
    return np.swapaxes(x.conj(), -1, -2)


def norm(x):
    return np.linalg.norm(x, 2)


def decimate(h, t, z, steps):
    """Return (eps_s, eps, alpha, beta) after 0, 1, ..., steps iterations."""
    zmat = np.asarray(z, dtype=complex)[..., None, None] * np.eye(len(h))
    eps_s = eps = h.astype(complex)
    alpha, beta = t.astype(complex), dagger(t).astype(complex)
    history = [(eps_s, eps, alpha, beta)]
    for _ in range(steps):
        g = inv(zmat - eps)
        right = alpha @ g @ beta
        left = beta @ g @ alpha
        eps_s, eps = eps_s + right, eps + right + left
        alpha, beta = alpha @ g @ alpha, beta @ g @ beta
        history.append((eps_s, eps, alpha, beta))
    return history


def surface_green(h, t, z, steps):
    zmat = np.asarray(z, dtype=complex)[..., None, None] * np.eye(len(h))
    return inv(zmat - decimate(h, t, z, steps)[-1][0])


def spectral(h, t, z, steps=16):
    g = surface_green(h, t, z, steps)
    return -np.trace(g, axis1=-2, axis2=-1).imag / np.pi


def slab_hamiltonian(h, t, layers):
    hop = np.kron(np.eye(layers, k=1), t)
    return np.kron(np.eye(layers), h) + hop + dagger(hop)


def slab_green(h, t, z, layers):
    """End blocks of the slab Green function from its eigenstates."""
    energies, vec = np.linalg.eigh(slab_hamiltonian(h, t, layers))
    m = len(h)
    first, last = vec[:m], vec[-m:]
    pole = 1 / (z - energies)
    return ((first * pole) @ dagger(first), (first * pole) @ dagger(last),
            (last * pole) @ dagger(first), (last * pole) @ dagger(last))


def model(kx, ky):
    """Layer matrices; kx and ky are in units of 1/a."""
    gamma = np.cos(kx) + np.cos(ky)
    e0, u, w = -0.25 * gamma, 0.8 - 0.2 * gamma, 1.0
    h = np.array([[e0, u], [u, e0]])
    t = np.array([[0.0, 0.0], [w, 0.0]])
    return h, t, e0, u, w


def half_crystal_AA(z, e0, u, w):
    """Surface A element from the self-consistent quadratic equation."""
    om = z - e0
    roots = np.roots([w**2 * om, -(om**2 + w**2 - u**2), om])
    return roots[np.argmin(roots.imag)]


def decay_rate(h, t, z, exact, i):
    """Error decay per layer of the round trip, from steps i and i+1."""
    err = [abs(surface_green(h, t, z, j)[0, 0] - exact) for j in (i, i + 1)]
    return np.log(err[0] / err[1]) / (2 * 2**i)


h, t, e0, u, w = model(0.0, 0.0)
E_band, E_gap = e0 + 1.0, e0 + 0.3
eta = 0.02
z_band = E_band + 1j * eta

# A generic complex crystal guards against properties special to the model.
rng = np.random.default_rng(7)
raw = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
h_r = (raw + dagger(raw)) / 2
t_r = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
t_r /= norm(t_r)
z_r = 0.2 + 0.3j

# Exact doubling, and the meaning of all renormalized blocks.
worst_doubling = 0.0
for hh, tt, zz in ((h, t, z_band), (h_r, t_r, z_r)):
    for i, (es, eb, al, be) in enumerate(decimate(hh, tt, zz, 6)):
        unit = np.eye(len(hh))
        diff = norm(inv(zz * unit - es) - slab_green(hh, tt, zz, 2**i)[0])
        worst_doubling = max(worst_doubling, diff)
        for block in (es, eb):
            m = zz * unit - block
            low = np.linalg.eigvalsh((m - dagger(m)) / 2j).min()
            assert low >= zz.imag - 1e-10
        if i > 0:
            ff, fl, lf, ll = slab_green(hh, tt, zz, 2**i - 1)
            td = dagger(tt)
            assert norm(al - tt @ fl @ tt) < 1e-9
            assert norm(be - td @ lf @ td) < 1e-9
            assert norm(eb - hh - tt @ ff @ td - td @ ll @ tt) < 1e-9
assert worst_doubling < 1e-9
wrong_thickness = norm(surface_green(h, t, z_band, 4)
                       - slab_green(h, t, z_band, 17)[0])
assert wrong_thickness > 1e-3

# Error bounds, with a thick diagonalized slab as the half crystal.
G_ref = slab_green(h_r, t_r, z_r, 200)[0]
eta_r, tau = z_r.imag, norm(t_r)
kappa_r = np.arcsinh(eta_r / (4 * tau))
for i, (es, eb, al, be) in enumerate(decimate(h_r, t_r, z_r, 8)):
    error = norm(inv(z_r * np.eye(3) - es) - G_ref)
    prior = 4 * tau * np.exp(-(2 * 2**i - 1) * kappa_r) / eta_r**2
    posterior = norm(al) * norm(be) / eta_r**3
    assert error <= prior + 1e-11
    assert error <= posterior + 1e-11
assert error < 1e-10

# No crystal decays more slowly than arcsinh(eta / (2 tau)) per layer, tau = |t|;
# a simple chain at band centre attains this limit.
eta_c = 0.05
G_chain = -0.5j * (np.sqrt(eta_c**2 + 4) - eta_c)
rate_chain = decay_rate(np.zeros((1, 1)), np.ones((1, 1)),
                        1j * eta_c, G_chain, 7)
limit_chain = np.arcsinh(eta_c / 2)
assert abs(rate_chain / limit_chain - 1) < 2e-3

print("MODEL at zone centre, energies in eV")
print(f"on-site e0 = {e0:.3f} eV, u = {u:.3f} eV, w = {w:.3f} eV")
print(f"band probe E = {E_band:.3f} eV, gap probe E = {E_gap:.3f} eV")
print(f"broadening eta = {eta:.3f} eV")
print(f"largest slab-decimation difference = {worst_doubling:.1e} 1/eV")
print(f"difference if 17 layers replace 16 = {wrong_thickness:.3f} 1/eV")
print(f"chain: hopping 1 eV, eta = {eta_c:.3f} eV")
print(f"chain decay: measured {rate_chain:.5f}, limit {limit_chain:.5f} /layer")

# Convergence at one energy in the band.
exact = half_crystal_AA(z_band, e0, u, w)
print("BAND: step, layers, |alpha| (eV), error of G_AA (1/eV), A (1/eV)")
for i, (es, eb, al, be) in enumerate(decimate(h, t, z_band, 9)):
    G = inv(z_band * np.eye(2) - es)
    error = abs(G[0, 0] - exact)
    A = -np.trace(G).imag / np.pi
    assert error <= norm(al) * norm(be) / eta**3 + 1e-11
    print(f"{i:2d} {2**i:4d} {norm(al):.3e} {error:.3e} {A:.6f}")
assert error < 1e-10


def upper_band(q):
    return np.linalg.eigvalsh(h + t * np.exp(1j * q)
                              + dagger(t) * np.exp(-1j * q))[-1]


# Locate the Bloch phase by bisection and differentiate the bulk band.
q_low, q_high = 0.0, np.pi
for _ in range(60):
    q_mid = (q_low + q_high) / 2
    if upper_band(q_mid) > E_band:
        q_low = q_mid
    else:
        q_high = q_mid
slope = abs(upper_band(q_mid + 1e-4) - upper_band(q_mid - 1e-4)) / 2e-4
rate_band = decay_rate(h, t, z_band, exact, 6)
assert abs(rate_band / (eta / slope) - 1) < 0.01
print(f"Bloch phase q = {q_mid:.4f} rad, |dE/dq| = {slope:.4f} eV")
print(f"decay: measured {rate_band:.5f}, eta/slope {eta/slope:.5f} /layer")

# At a quadratic band edge the decay follows the square root of eta.
edge = e0 + u + w
edge_rates = []
for eta_e, i in ((0.001, 6), (0.00025, 7)):
    ze = edge + 1j * eta_e
    edge_rates.append(decay_rate(h, t, ze, half_crystal_AA(ze, e0, u, w), i))
edge_ratio = edge_rates[0] / edge_rates[1]
assert abs(edge_ratio - 2) < 0.04
print(f"band edge {edge:.3f} eV: decay ratio for eta 0.001 and 0.00025 eV"
      f" = {edge_ratio:.4f}")


def steps_needed(energy, width, tolerance):
    zz = energy + 1j * width
    target = half_crystal_AA(zz, e0, u, w)
    for i, item in enumerate(decimate(h, t, zz, 16)):
        if abs(inv(zz * np.eye(2) - item[0])[0, 0] - target) < tolerance:
            return i
    raise AssertionError("no convergence")


tolerance = 1e-8
widths = [0.04, 0.02, 0.01, 0.005, 0.0025]
counts = np.array([[steps_needed(E, x, tolerance)
                    for E in (E_band, E_gap, e0)] for x in widths])
assert np.all(np.diff(counts[:, 0]) == 1)
assert np.all(np.diff(counts[:, 1]) == 0)
assert 0 <= counts[-1, 2] - counts[0, 2] <= 1
print(f"STEPS to error {tolerance:.0e} 1/eV: eta (eV), band, gap, surface state")
for x, row in zip(widths, counts):
    print(f"{x:.4f} {row[0]:3d} {row[1]:3d} {row[2]:3d}")

# Error at the surface-state energy from the splitting of the slab ends.
eta_s, layers = 0.01, 8
weight = 1 - (u / w)**2
split = np.abs(np.linalg.eigvalsh(slab_hamiltonian(h, t, layers)) - e0).min()
split_formula = weight * w * (u / w)**layers
zs = e0 + 1j * eta_s
err_state = abs(surface_green(h, t, zs, 3)[0, 0]
                - half_crystal_AA(zs, e0, u, w))
err_formula = weight * split**2 / (eta_s * (eta_s**2 + split**2))
assert abs(split / split_formula - 1) < 0.01
assert abs(err_state / err_formula - 1) < 0.01
print(f"SURFACE STATE, eta = {eta_s:.3f} eV, slab of {layers} layers")
print(f"end splitting Delta: {split:.4e} eV, formula {split_formula:.4e} eV")
print(f"error of G_AA: {err_state:.5f} 1/eV, formula {err_formula:.5f} 1/eV")

# Peak, width, weight in an energy window, and total spectral weight.
peak = spectral(h, t, zs)
for side in (-1, 1):
    assert abs(spectral(h, t, zs + side * eta_s) / peak - 0.5) < 0.005
half_window = 0.3
grid = np.linspace(-half_window, half_window, 601)
values = spectral(h, t, zs + grid)
area = np.sum((values[1:] + values[:-1]) / 2) * (grid[1] - grid[0])
window_weight = area / (2 / np.pi * np.arctan(half_window / eta_s))
assert abs(window_weight - weight) < 0.01
reach = 20.0
grid = np.linspace(-reach, reach, 10001)
values = spectral(h, t, e0 + grid + 1j * eta, 12)
total = np.sum((values[1:] + values[:-1]) / 2) * (grid[1] - grid[0])
total /= 2 / np.pi * np.arctan(reach / eta)
assert abs(total - 2) < 1e-3
print(f"peak A = {peak:.4f} 1/eV, full width 2 eta = {2*eta_s:.3f} eV")
print(f"weight from window +-{half_window:.1f} eV: {window_weight:.4f},"
      f" formula {weight:.4f}")
print(f"total weight of surface layer = {total:.5f} orbitals")

# The surface state exists only where the interlayer hopping is the larger.
print("DIAGONAL kx=ky: k (pi/a), e0 (eV), u (eV), A(e0) (1/eV), pi*eta*A, weight")
for fraction in (0, 0.25, 0.5, 0.75, 1):
    hk, tk, ek, uk, wk = model(np.pi * fraction, np.pi * fraction)
    Ak = spectral(hk, tk, ek + 1j * eta_s)
    wt = max(0.0, 1 - (uk / wk)**2)
    assert abs(np.pi * eta_s * Ak - wt) < 0.005
    print(f"{fraction:.2f} {ek:7.4f} {uk:.4f} {Ak:8.4f}"
          f" {np.pi*eta_s*Ak:.4f} {wt:.4f}")

print("tests ok")
```

Output:

```
MODEL at zone centre, energies in eV
on-site e0 = -0.500 eV, u = 0.400 eV, w = 1.000 eV
band probe E = 0.500 eV, gap probe E = -0.200 eV
broadening eta = 0.020 eV
largest slab-decimation difference = 6.3e-14 1/eV
difference if 17 layers replace 16 = 2.169 1/eV
chain: hopping 1 eV, eta = 0.050 eV
chain decay: measured 0.02499, limit 0.02500 /layer
BAND: step, layers, |alpha| (eV), error of G_AA (1/eV), A (1/eV)
 0    1 1.000e+00 4.504e-01 0.020912
 1    2 4.759e-01 4.836e-01 0.165908
 2    4 7.051e-01 3.324e-01 0.182018
 3    8 8.899e-01 2.606e-01 0.373381
 4   16 3.065e-01 1.680e-01 1.034603
 5   32 1.559e-01 3.019e-02 0.896590
 6   64 3.140e-02 1.136e-03 0.868588
 7  128 1.201e-03 1.659e-06 0.868283
 8  256 1.753e-06 3.534e-12 0.868285
 9  512 3.735e-12 1.241e-16 0.868285
Bloch phase q = 1.7722 rad, |dE/dq| = 0.3919 eV
decay: measured 0.05101, eta/slope 0.05103 /layer
band edge 0.900 eV: decay ratio for eta 0.001 and 0.00025 eV = 2.0002
STEPS to error 1e-08 1/eV: eta (eV), band, gap, surface state
0.0400   7   4   4
0.0200   8   4   5
0.0100   9   4   5
0.0050  10   4   5
0.0025  11   4   5
SURFACE STATE, eta = 0.010 eV, slab of 8 layers
end splitting Delta: 5.5050e-04 eV, formula 5.5050e-04 eV
error of G_AA: 0.25337 1/eV, formula 0.25380 1/eV
peak A = 26.7418 1/eV, full width 2 eta = 0.020 eV
weight from window +-0.3 eV: 0.8426, formula 0.8400
total weight of surface layer = 2.00000 orbitals
DIAGONAL kx=ky: k (pi/a), e0 (eV), u (eV), A(e0) (1/eV), pi*eta*A, weight
0.00 -0.5000 0.4000  26.7418 0.8401 0.8400
0.25 -0.3536 0.5172  23.3221 0.7327 0.7325
0.50 -0.0000 0.8000  11.4680 0.3603 0.3600
0.75  0.3536 1.0828   0.0211 0.0007 0.0000
1.00  0.5000 1.2000   0.0094 0.0003 0.0000
tests ok
```
